# Anderson–Weiss decay: from a Gaussian line to a narrowed Lorentzian core: a program that tests the result

```python
"""
Anderson-Weiss decay for Gaussian frequency noise with exponential memory.

Result under test, for noise with correlation Delta^2 exp(-|t|/tau_c):
    G(t) = exp(-Delta^2 tau_c^2 [exp(-t/tau_c) - 1 + t/tau_c]).
Its line tends to a Gaussian of standard deviation Delta for k >> 1 and has a
Lorentzian core of half-width Delta^2 tau_c for k << 1, where k = Delta tau_c.

Reduced variables: s = Delta t (time), w = omega / Delta (angular frequency).
The line shape is Delta * I(omega), of unit area in w.
HWHM means half-width at half maximum.
"""
import numpy as np
from scipy.integrate import dblquad, simpson
from scipy.linalg import expm
from scipy.optimize import brentq


def exponent(s, k):
    """Minus the logarithm of the derived decay."""
    x = np.asarray(s) / k
    return k**2 * (np.expm1(-x) + x)


def decay(s, k):
    return np.exp(-exponent(s, k))


def line_from_decay(w, k):
    """Cosine transform of the derived decay."""
    s = np.linspace(0.0, k + 40.0 / k, 40001)
    return simpson(decay(s, k) * np.cos(w * s), x=s) / np.pi


def liouville_decay(s, k, levels=120):
    """Decay from the stochastic Liouville equation. In the eigenfunctions of
    the noise generator, level n relaxes at n/tau_c and the precession
    frequency couples neighbouring levels n-1 and n with Delta*sqrt(n)."""
    n = np.arange(levels)
    coupling = np.sqrt(n[1:])
    generator = (-np.diag(n / k)
                 + 1j * (np.diag(coupling, 1) + np.diag(coupling, -1)))
    return expm(generator * s)[0, 0]


def liouville_line(w, k, levels=600):
    """Line from the resolvent of the same equation (continued fraction)."""
    tail = 0.0
    for n in range(levels, 0, -1):
        tail = n / (1j * w + n / k + tail)
    return np.real(1.0 / (1j * w + tail)) / np.pi


def half_width(line, k):
    half = line(0.0, k) / 2
    return brentq(lambda w: line(w, k) - half, 1e-6, 2.0, xtol=1e-13)


# Phase variance: double time integral of the correlation function
for k, s in ((0.3, 2.0), (1.0, 3.0), (5.0, 2.0)):
    triangle, _ = dblquad(lambda u, v: np.exp(-(v - u) / k),
                          0, s, 0, lambda v: v)
    assert abs(2 * triangle - 2 * exponent(s, k)) < 1e-7

# Average over sampled noise trajectories, k = 1
rng = np.random.default_rng(12)
paths, steps, s_end = 40000, 200, 2.0
h = s_end / steps
memory = np.exp(-h)
noise = rng.normal(size=paths)
phase = np.zeros(paths)
for _ in range(steps):
    new = memory * noise + np.sqrt(1 - memory**2) * rng.normal(size=paths)
    phase += 0.5 * h * (noise + new)
    noise = new
sampled = np.mean(np.exp(1j * phase))
# statistical error of the mean is below 1/sqrt(paths) = 0.005
assert abs(sampled - decay(s_end, 1.0)) < 0.02
assert abs(np.var(phase) / (2 * exponent(s_end, 1.0)) - 1) < 0.04

# Decay against the stochastic Liouville equation
largest_difference = 0.0
for k in (0.1, 1.0, 20.0):
    for s in (0.5, 2.0, 4.0):
        difference = abs(liouville_decay(s, k) - decay(s, k))
        largest_difference = max(largest_difference, difference)
assert largest_difference < 1e-8

# Long-time form for k = 1: exponential with prefactor exp(k^2)
long_time = liouville_decay(6.0, 1.0).real * np.exp(6.0)
assert abs(long_time / np.exp(1.0) - 1) < 5e-3

# Slow limit: pi times the centre excess over the Gaussian line tends to
# 1/(3k), and the deviation is largest at the centre
k_slow = 50.0
centre_excess = np.pi * liouville_line(0.0, k_slow) - np.sqrt(np.pi / 2)
assert abs(k_slow * centre_excess - 1 / 3) < 4e-3
w_grid = np.linspace(0, 5, 501)
gauss_line = np.exp(-w_grid**2 / 2) / np.sqrt(2 * np.pi)
deviation = np.abs(liouville_line(w_grid, k_slow) - gauss_line)
assert np.argmax(deviation) == 0

# Fast limit: error bound relative to the Lorentzian peak
fast_errors = {}
for k in (0.1, 0.2, 0.5):
    w_fast = np.linspace(0, 20 * k, 801)
    lorentz = k / (k**2 + w_fast**2) / np.pi
    error = np.abs(liouville_line(w_fast, k) - lorentz) / lorentz[0]
    fast_errors[k] = error.max()
    assert error.max() <= np.expm1(k**2)

# Fast limit: leading correction to the half-width
width_fast = half_width(liouville_line, 0.1)
width_coefficient = (1 - width_fast / 0.1) / 0.1**4
assert abs(width_coefficient - 1) < 0.02

# Far wing: w^4 times the line tends to 1/(pi k)
wing_ratio = liouville_line(100.0, 1.0) * 100.0**4 * np.pi
assert abs(wing_ratio - 1) < 1e-2

# Second moment of a narrowed line, k = 0.2, with the far tail added
k_narrow, w_max = 0.2, 500.0
w = np.linspace(0, w_max, 50001)
integrand = 2 * w**2 * liouville_line(w, k_narrow)
second_moment = simpson(integrand, x=w) + 2 / (np.pi * k_narrow * w_max)
core = w <= 10 * k_narrow + 1e-9
core_moment = simpson(integrand[core], x=w[core])
assert abs(second_moment - 1) < 1e-3
assert core_moment < 0.5 * second_moment


# Telegraph noise +-Delta with the same correlation function
def telegraph_generator(k):
    r = 1 / (2 * k)
    return np.array([[1j - r, r], [r, -1j - r]])


telegraph_slow = (expm(telegraph_generator(10.0) * np.pi).sum() / 2).real
assert telegraph_slow < -0.8 and decay(np.pi, 10.0) > 0
telegraph_rate = -np.linalg.eigvals(telegraph_generator(0.05)).real.max()
assert abs(telegraph_rate / 0.05 - 1) < 5e-3

# Worked example
delta = 2.0e4
print(f"Delta = {delta:.1f} rad/s = {delta / (2 * np.pi):.1f} Hz")
gauss_width = np.sqrt(2 * np.log(2))
print(f"Gaussian-limit HWHM = {gauss_width * delta:.1f} rad/s"
      f" = {gauss_width * delta / (2 * np.pi):.1f} Hz")
for tau_us in (1000.0, 200.0, 50.0, 10.0, 5.0):
    k = delta * tau_us * 1e-6
    width = half_width(line_from_decay, k)
    assert abs(width / half_width(liouville_line, k) - 1) < 1e-6
    s_e = brentq(lambda s: exponent(s, k) - 1, 0.1, k + 2 / k)
    print(f"tau_c = {tau_us:.0f} us: k = {k:.2f},"
          f" Delta^2 tau_c = {k * delta:.1f} rad/s")
    print(f"  HWHM = {width * delta:.1f} rad/s"
          f" = {width * delta / (2 * np.pi):.1f} Hz,"
          f" 1/e time = {s_e / delta * 1e6:.2f} us")
    print(f"  HWHM/Gaussian limit = {width / gauss_width:.4f},"
          f" HWHM/(Delta^2 tau_c) = {width / k:.5f}")
print("Decay for tau_c = 50 us (k = 1):")
for t_us in (25.0, 50.0, 100.0, 200.0):
    s = delta * t_us * 1e-6
    print(f"  t = {t_us:.0f} us: G = {decay(s, 1.0):.4f},"
          f" Gaussian {np.exp(-s**2 / 2):.4f},"
          f" exponential {np.exp(-s):.4f}")
print(f"Long-time prefactor exp(k^2) at k = 1: {np.exp(1.0):.4f}")
print(f"Sampled G at t = 100 us, k = 1: {sampled.real:.4f}"
      f" ({paths} trajectories)")
print(f"Largest |G - Liouville result|: {largest_difference:.1e}")
print(f"pi * k * centre excess at k = 50: {k_slow * centre_excess:.4f}"
      " (limit 1/3)")
for k, error in fast_errors.items():
    print(f"k = {k}: largest line error / Lorentzian peak = {error:.5f},"
          f" bound {np.expm1(k**2):.5f}")
print(f"(1 - HWHM/(Delta^2 tau_c))/k^4 at k = 0.1:"
      f" {width_coefficient:.4f}")
print(f"Wing / asymptotic wing at omega = 100 Delta, k = 1:"
      f" {wing_ratio:.5f}")
print(f"Second moment / Delta^2 at tau_c = 10 us: {second_moment:.5f}")
print(f"  part within 10 Delta^2 tau_c of centre: {core_moment:.4f}")
print(f"Slow noise, k = 10, Delta t = pi: telegraph G ="
      f" {telegraph_slow:.4f}, Gaussian-noise G = {decay(np.pi, 10.0):.4f}")
print(f"Telegraph decay rate / (Delta^2 tau_c) at k = 0.05:"
      f" {telegraph_rate / 0.05:.5f}")
print("verified")
```

It prints:

```
Delta = 20000.0 rad/s = 3183.1 Hz
Gaussian-limit HWHM = 23548.2 rad/s = 3747.8 Hz
tau_c = 1000 us: k = 20.00, Delta^2 tau_c = 400000.0 rad/s
  HWHM = 23134.7 rad/s = 3682.0 Hz, 1/e time = 71.55 us
  HWHM/Gaussian limit = 0.9824, HWHM/(Delta^2 tau_c) = 0.05784
tau_c = 200 us: k = 4.00, Delta^2 tau_c = 80000.0 rad/s
  HWHM = 21467.7 rad/s = 3416.7 Hz, 1/e time = 75.13 us
  HWHM/Gaussian limit = 0.9116, HWHM/(Delta^2 tau_c) = 0.26835
tau_c = 50 us: k = 1.00, Delta^2 tau_c = 20000.0 rad/s
  HWHM = 15375.4 rad/s = 2447.1 Hz, 1/e time = 92.07 us
  HWHM/Gaussian limit = 0.6529, HWHM/(Delta^2 tau_c) = 0.76877
tau_c = 10 us: k = 0.20, Delta^2 tau_c = 4000.0 rad/s
  HWHM = 3993.9 rad/s = 635.7 Hz, 1/e time = 260.00 us
  HWHM/Gaussian limit = 0.1696, HWHM/(Delta^2 tau_c) = 0.99848
tau_c = 5 us: k = 0.10, Delta^2 tau_c = 2000.0 rad/s
  HWHM = 1999.8 rad/s = 318.3 Hz, 1/e time = 505.00 us
  HWHM/Gaussian limit = 0.0849, HWHM/(Delta^2 tau_c) = 0.99990
Decay for tau_c = 50 us (k = 1):
  t = 25 us: G = 0.8989, Gaussian 0.8825, exponential 0.6065
  t = 50 us: G = 0.6922, Gaussian 0.6065, exponential 0.3679
  t = 100 us: G = 0.3213, Gaussian 0.1353, exponential 0.1353
  t = 200 us: G = 0.0489, Gaussian 0.0003, exponential 0.0183
Long-time prefactor exp(k^2) at k = 1: 2.7183
Sampled G at t = 100 us, k = 1: 0.3231 (40000 trajectories)
Largest |G - Liouville result|: 2.2e-14
pi * k * centre excess at k = 50: 0.3354 (limit 1/3)
k = 0.1: largest line error / Lorentzian peak = 0.00995, bound 0.01005
k = 0.2: largest line error / Lorentzian peak = 0.03923, bound 0.04081
k = 0.5: largest line error / Lorentzian peak = 0.22404, bound 0.28403
(1 - HWHM/(Delta^2 tau_c))/k^4 at k = 0.1: 0.9874
Wing / asymptotic wing at omega = 100 Delta, k = 1: 1.00090
Second moment / Delta^2 at tau_c = 10 us: 1.00000
  part within 10 Delta^2 tau_c of centre: 0.2137
Slow noise, k = 10, Delta t = pi: telegraph G = -0.8545, Gaussian-noise G = 0.0116
Telegraph decay rate / (Delta^2 tau_c) at k = 0.05: 1.00251
verified
```
